\section*{How Flat Polar Bands Permit One-Layer Domains in a Model of HfO2}

\section{What continuum theory gets wrong}

The usual estimate of a ferroelectric domain wall treats the polarization as a smooth function of position and charges an energy for its gradient. When neighbouring layers are weakly coupled, this estimate breaks down. For the weakly coupled stack worked out below, with layers 0.5 nm apart, it predicts a wall with a half-width of only 0.08 nm, so that the whole wall is thinner than one layer, and a wall energy about four times too large. It also says that an isolated domain of finite width cannot stand still: its two walls attract, meet and vanish. In the discrete stack a domain one layer wide survives.

In the model below, what decides between the two pictures is the dispersion of the polar phonon band along the wall normal, measured against the curvature of the double well. A nearly flat band means that reversing one layer relative to the next costs little harmonic energy. This permits very narrow domains. It does not by itself favour them, and it does not exclude an anharmonic cost that the band cannot show.

\section{The model and its band}

Take $N$ layers of spacing $d$, closed into a ring, and let $u_l$ be the amplitude of one polar displacement pattern in layer $l$. The polarization lies parallel to the layers, so a wall between two layers carries no bound charge. Energies are per in-plane cell, and each layer moves as a unit. The algebra is in atomic units; $\epsilon_0=1/4\pi$ is kept as a symbol so that the electrostatic formulas can also be evaluated in SI units. The energy is
\begin{equation}
E=\sum_l\left[-\frac a2u_l^2+\frac b4u_l^4+\frac J2(u_{l+1}-u_l)^2\right],
\end{equation}
with $a,b>0$ and $J\ge0$. In HfO$_2$ the polar displacement occurs together with other oxygen distortions. The double well is therefore an effective one, in which the other distortions of a layer have followed $u_l$. Its minima are at $\pm u_0$ with $u_0^2=a/b$, and its barrier is
\begin{equation}
U_0=\frac a2u_0^2-\frac b4u_0^4=\frac{au_0^2}{4}.
\end{equation}

Near $u_l=0$ the quartic term drops out. For a wave of wavenumber $q$ the two neighbours contribute $J(2-2\cos qd)$ to the stiffness, so
\begin{equation}
M\omega^2=K(q)=-a+4J\sin^2\frac{qd}{2},
\end{equation}
where $M$ is the mode mass. A negative $K$ means an imaginary frequency. The bandwidth in $K$ is $W=4J$. Reading $K$ from $\omega$ in this way assumes that the pattern, and with it $M$, does not change with $q$.

\section{The harmonic cost of reversing layers}

The link between band and domain energy does not need nearest-neighbour coupling. Let the harmonic energy be
\begin{equation}
E_h=\frac{k_0}{2}\sum_lu_l^2+\sum_l\sum_{n\ge1}\Phi_nu_lu_{l+n},
\end{equation}
with couplings of range shorter than $N/2$. Insert $u_l=N^{-1/2}\sum_qu_qe^{iqld}$. Since $\sum_lu_lu_{l+n}=\sum_q|u_q|^2\cos(nqd)$,
\begin{equation}
E_h=\frac12\sum_qK(q)|u_q|^2,\quad K(q)=k_0+2\sum_{n\ge1}\Phi_n\cos(nqd).
\end{equation}
Now compare a pattern $u_l=\pm u_0$ with the uniform state. The on-site terms, quartic included, contain even powers of $u_l$ and are the same in both. Also $\sum_q|u_q|^2=\sum_lu_l^2=Nu_0^2$ in both, and the uniform state has all its weight at $q=0$. Hence
\begin{equation}
\Delta E=\frac12\sum_q\left[K(q)-K(0)\right]|u_q|^2 .
\end{equation}
At fixed amplitude, the depth of the well has cancelled and the dispersion remains.

Two patterns are of special interest. Reversing a single layer changes the sign of two pairs at each distance $n$, each pair going from $\Phi_nu_0^2$ to $-\Phi_nu_0^2$. The zone average of $K$ is $\bar K=k_0$, so
\begin{equation}
\Delta E_{1}=-4u_0^2\sum_n\Phi_n=2u_0^2\left[\bar K-K(0)\right].
\end{equation}
A single wall is crossed by $n$ pairs at distance $n$, which gives
\begin{equation}
\Delta E_{\rm wall}=-2u_0^2\sum_nn\Phi_n .
\end{equation}
The continuum gradient coefficient comes from a third sum, since $K''(0)=-2d^2\sum_nn^2\Phi_n$. With couplings of mixed sign, one of these sums can vanish while the band is not flat. A flat band, with every $\Phi_n=0$, makes all of them vanish together.

In the nearest-neighbour model $\Phi_1=-J$ and $k_0=-a+2J$, so a sharp wall costs $2Ju_0^2=Wu_0^2/2$. If the amplitudes then relax without changing sign, the energy can only fall, so this value is an upper bound on the relaxed wall energy.

\section{When a one-layer domain is stable}

A low energy does not guarantee that a domain persists; it must also be a local minimum. Write $v_l=u_l/u_0$ and $j=J/a$, and measure energy in units of $au_0^2$. The derivative of the energy with respect to $v_l$ is
\begin{equation}
g_l=-(1-2j)v_l+v_l^3-j(v_{l+1}+v_{l-1}).
\end{equation}
Choose any sign pattern and confine each layer to amplitudes $c\le|v_l|\le1$ of its chosen sign, with
\begin{equation}
c=\sqrt{\frac{1-2j}{3}} .
\end{equation}
Consider a positive layer at the inner limit, $v_l=c$. Because $1-2j=3c^2$, the on-site part of $g_l$ is $-3c^3+c^3=-2c^3$. The worst neighbours are both at $-1$, so
\begin{equation}
g_l\le-2c^3+2j .
\end{equation}
This is negative if $c^3>j$. The left side falls with $j$, the right side rises, and they meet at $j=1/8$, where $c=1/2$. For $j<1/8$ the energy therefore decreases as the layer moves away from the inner limit, and the lowest state in the confined region cannot lie there.

At the outer limit, $v_l=1$, one finds $g_l=2j-j(v_{l+1}+v_{l-1})\ge0$. If this is positive, moving inward lowers the energy. For $j>0$ it is zero only when both neighbours are also at $+1$; repeating the argument from layer to layer then gives the uniform state, itself a minimum. Negative layers follow by symmetry, and for $j=0$ the layers are independent. The lowest state in the region is thus a true local minimum of $E$. The result is
\begin{equation}
W<\frac a2\quad\Longrightarrow\quad\text{every sign pattern has a local minimum.}
\end{equation}
This is a sufficient condition, and it is proved for nearest-neighbour coupling only. In terms of the band of that model, it is met when the mode at the zone edge keeps more than half of the negative stiffness it has at the centre. With longer-range couplings the bandwidth alone does not decide: for equal first- and second-neighbour couplings and $K(0)=-a$, a single reversed layer is already lost at about $W=0.40a$. As a numerical illustration, relaxing all 1024 patterns of a ten-layer ring at $J/a=0.124$ preserved every sign, and the smallest curvature at any of the minima was $0.43a$.

Particular patterns last somewhat longer. In the alternating state $u_l=(-1)^lu$, force balance gives $-a+4J+bu^2=0$, or $u^2=(a-4J)/b$. Small deviations of wavenumber $k$ then have stiffness
\begin{equation}
-a+3bu^2+4J\sin^2\frac{kd}{2}=2a-12J+4J\sin^2\frac{kd}{2}.
\end{equation}
The softest deviation is uniform, $k=0$, and stability ends at $J=a/6$. For one reversed layer in a uniform stack, relaxation on a grid of spacing 0.001 in $J/a$ gives survival up to 0.134. This exceeds $1/8$ because the neighbours relax to amplitudes below $u_0$ and pull less strongly than the worst case assumed above.

\section{The dispersive limit}

For $J\gg a$ the amplitude varies slowly and $u_{l+1}-u_l\approx d\,u'(x)$. The stationary state obeys
\begin{equation}
Jd^2u''=-au+bu^3 .
\end{equation}
Try $u=u_0\tanh(x/\delta)$ and write $\tau=\tanh(x/\delta)$. Then $u''=-(2u_0/\delta^2)(\tau-\tau^3)$, while the right side is $-au_0(\tau-\tau^3)$. They agree if
\begin{equation}
\delta=d\sqrt{2J/a} .
\end{equation}
Multiplying the equation by $u'$ and integrating shows that the gradient energy equals the on-site energy above the well bottom at each point. The wall energy is therefore twice the gradient part:
\begin{equation}
E_{\rm wall}=\frac1d\int Jd^2u'^2dx=\frac{Jdu_0^2}{\delta}\cdot\frac43=\frac{2\sqrt2}{3}u_0^2\sqrt{aJ},
\end{equation}
using $\int{\rm sech}^4s\,ds=4/3$. At $J/a=2$ the relaxed lattice wall has 0.991 of this energy. Below $J/a=2/9$ the formula exceeds the upper bound $2Ju_0^2$, so it must fail there.

The same first integral explains why narrow domains are lost. A domain inside an infinite uniform region would need $u$ to leave $u_0$, turn round, and come back. At the turning point $u'=0$, so the on-site energy must equal that of the well bottom, which happens at $\pm u_0$ and nowhere else. The profile reaches $-u_0$ only at infinite distance. No isolated domain of finite width is stationary in the continuum; on the lattice, pinning by the layers can hold one. Evenly spaced walls can balance by symmetry, but in this model that balance is unstable in the continuum.

\section{Two effects the band does not separate}

Set $J=0$ and add an interlayer energy $(g/4)(u_{l+1}-u_l)^4$. Its second derivatives vanish whenever all $u_l$ are equal, so the band is flat both at the nonpolar state and at the uniform polar state. A sharp wall nevertheless costs $(g/4)(2u_0)^4=4gu_0^4$. With $J$ restored, this equals the harmonic cost $2Ju_0^2$ when $g=J/(2u_0^2)$, or, since $b=a/u_0^2$,
\begin{equation}
\frac gb=\frac{J}{2a}.
\end{equation}
The flatter the band, the smaller the anharmonic coupling that doubles the sharp-wall cost, and the less the band alone says about that cost. Calculating the energy of an actual wall tests this; the band alone does not.

The second effect concerns structure. In ferroelectric HfO$_2$, polar sheets alternate with nonpolar spacers, and one ``layer'' here is a sheet with its spacer. Let a spacer of amplitude $y$ and total stiffness $k_s$ couple by $J_h$ to the sheets on its two sides:
\begin{equation}
E_s=\frac{k_s}{2}y^2-J_hy(u_L+u_R).
\end{equation}
The minimum is at $y=J_h(u_L+u_R)/k_s$, where
\begin{equation}
E_s=-\frac{J_h^2}{2k_s}(u_L^2+u_R^2)-\frac{J_h^2}{k_s}u_Lu_R .
\end{equation}
The first part belongs to the on-site wells. The second is a coupling between sheets with
\begin{equation}
J=\frac{J_h^2}{k_s},
\end{equation}
to which any direct coupling between sheets must be added. The wall cost is thus second order in the half-layer coupling, and a stiff spacer makes it small. This $J$ is the static coupling. In a phonon the spacer moves too, and for a spacer of mass $M_s$ the stiffness $k_s$ is replaced by $k_s-M_s\omega^2$. An unstable mode has $\omega^2<0$, so its frequencies understate $J$.

\section{Numbers for a 10 nm film}

The inputs are rough values in the regime of ferroelectric HfO$_2$: $d=0.5$ nm, an in-plane cell of $0.5\times0.5$ nm$^2$, polarization $P=50$ $\mu$C/cm$^2$, $u_0=0.5$ \AA, $U_0=0.4$ eV per cell and $M=64$ u, the mass of four oxygen atoms. They are model parameters, not a first-principles calculation. The energy scale is $au_0^2=4U_0=1.6$ eV, so $a=6.4$ eV/\AA$^2$. Two stacks are compared with everything but $J$ held fixed.

\begin{center}
\begin{tabular}{lcc}
 & flat & dispersive\\
$J/a$ & 0.0125 & 0.5\\
mode at zone centre (cm$^{-1}$) & $165i$ & $165i$\\
mode at zone edge (cm$^{-1}$) & $161i$ & $165$\\
relaxed wall energy (eV per cell) & 0.040 & 1.0\\
narrowest surviving domain & 1 layer & 4 layers\\
\end{tabular}
\end{center}

The last two rows come from numerical relaxation of finite rings. For the flat stack the sharp-wall bound is $2\times0.0125\times1.6=0.04$ eV, and relaxation removes about 1\% of it. The continuum formula would give $0.943\sqrt{0.0125}\times1.6=0.17$ eV, the fourfold error noted at the start. For the dispersive stack it gives 1.07 eV, within 7\% of the relaxed value. Divided by the cell area, the wall energies are $\sigma_w=25$ and 644 mJ/m$^2$.

With $k_s=2a$, a spacer would produce the flat value of $J$ from $J_h=\sqrt{0.0125\times2}\,a=0.16a$, a coupling 13 times larger than $J$. An anharmonic coupling of $g/b=0.006$ would nearly double the flat wall cost.

\subsection{What selects the width}

Let the polarization point along the film normal, with the layers standing upright, and let the film have no electrodes. Stripes of width $w$ put a square wave of bound charge $\pm P$ on each surface, with Fourier amplitudes $\sigma_n=4P/(\pi n)$ at $k_n=n\pi/w$ for odd $n$. With background permittivity $\epsilon$ inside and vacuum outside, the potential decays as $e^{-k_n|z|}$ on both sides, and its surface amplitude is $\sigma_n/[\epsilon_0(1+\epsilon)k_n]$. Averaging $\frac12\sigma\phi$ and counting two surfaces gives
\begin{equation}
2\cdot\frac14\sum_{n\,\rm odd}\frac{\sigma_n^2}{\epsilon_0(1+\epsilon)k_n}=Cw,\quad C=\frac{7\zeta(3)P^2}{\pi^3\epsilon_0(1+\epsilon)},
\end{equation}
since $\sum_{n\,\rm odd}n^{-3}=\frac78\zeta(3)$. This assumes $w$ well below the thickness $t$, so that the two surfaces act independently. Walls add $\sigma_wt/w$ per film area. Setting the derivative of the sum to zero,
\begin{equation}
-\frac{\sigma_wt}{w^2}+C=0\quad\Longrightarrow\quad w=\sqrt{\sigma_wt/C}.
\end{equation}
For $\epsilon=20$, $C=365$ mJ/m$^2$ per nm. With $t=10$ nm the flat stack gives $w=\sqrt{25.3\times10/365}=0.83$ nm and the dispersive one 4.2 nm. In whole layers the best stripes are 2 and 8 layers wide. So even in this estimate one-layer domains are not preferred.

These widths are estimates, because $P$ was held fixed. In the flat film the stray energy, about 0.15 J/m$^2$ per surface at $w=0.83$ nm, sits within roughly $w/\pi=0.27$ nm of the surface. The wells in that depth hold about 0.14 J/m$^2$, so the surface polarization would be strongly altered. Both energies grow in proportion to $w$, so the same holds for the dispersive film. At the centre of a stripe the stray field at the surface is $P/[\epsilon_0(1+\epsilon)]=27$ MV/cm, whatever the width. This is well above the breakdown field of real films, so full polarization up to a bare surface is not a realistic state. The widths show how the wall energy enters the balance; they do not predict the domains of a real film.

\subsection{The price: pinned walls}

A field $\mathcal E$ along the polarization adds $-Z\mathcal Eu_l$, with mode charge $Z=PV/u_0=7.8e$ for cell volume $V$. Next to a wall the two neighbours have opposite signs. If they are rigid their pulls cancel, and the reversed layer obeys $v^3-(1-2j)v=Z\mathcal E/(au_0)$. Its negative solution disappears at $v=-c$, where the left side is $2c^3$:
\begin{equation}
\mathcal E_c=\frac{2au_0}{Z}\left(\frac{1-2j}{3}\right)^{3/2}.
\end{equation}
The unit $au_0/Z$ is 41 MV/cm, so the flat stack needs $0.371\times41=15.2$ MV/cm. Full relaxation, with all layers free, gives 15.0 MV/cm. For the dispersive stack it gives 1.4 MV/cm: a continuum wall has the same energy at every position, and a broad lattice wall retains part of that freedom.

\section{Beside the real material}

The flat-stack field is three times a rough breakdown field of 5 MV/cm, and far above the coercive fields of HfO$_2$ films, which are roughly 1 MV/cm. The most doubtful assumption is the rigid motion of a whole layer. A real wall can advance by reversing a small patch that then spreads sideways, a process absent from a one-dimensional chain. Device films also have electrodes. If these cancelled 90\% of the surface charge, $C$ would fall a hundredfold and the flat-stack stripe width would rise tenfold, to about 8 nm. That is close to the film thickness, so the formula is then only a rough guide; including the interaction between the two surfaces moves the optimum to about 10 nm. The imaginary frequencies above belong to the effective well and should not be compared directly with a computed phonon spectrum.

Temperature matters in two ways. At 300 K, $k_BT=0.026$ eV is comparable with the flat wall energy of 0.040 eV per cell, so a single column of cells, free to reverse on its own, would lose its order within a few layers. Order must come from coupling within the layers, which makes many cells reverse together. The amplitude itself is steadier. At the well bottom the stiffness is $-a+3a=2a$, and an isolated cell with $\omega=\sqrt{2a/M}$ has
\begin{equation}
u_{\rm rms}^2=\frac{1}{2M\omega}\coth\frac{\omega}{2k_BT},
\end{equation}
which in this harmonic approximation gives $0.09u_0$ at 300 K and $0.07u_0$ from zero-point motion alone.

The link between a flat band and narrow domains therefore holds in a limited form. A flat band removes the harmonic penalty for reversing neighbouring layers. Without anharmonic coupling between layers, a bandwidth below $a/2$ also makes one-layer domains locally stable in the nearest-neighbour model; longer-range couplings can lower this limit. Whether a given film contains them depends also on anharmonic coupling, on the electrical boundary conditions and on how the domains were written.
